# How many hard-disc precursor molecules fit on a flat surface?: verification in Python

```python
"""
Result under test: touching hard discs of radius r in hexagonal packing have
number density sigma = 1/(2 sqrt(3) r^2), about 3.2 per nm^2 for r = 0.30 nm,
and no packing of a large flat surface is denser.
Symbols: r disc radius, d = 2r contact distance, sigma discs per area,
L side of a square patch. Lengths are in nm unless a name says otherwise.
The example is TiCl4 in atomic layer deposition of TiO2, with rough inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.spatial import Delaunay, cKDTree

rng = np.random.default_rng(12345)
r = 0.30
d = 2 * r


def hex_density(radius):
    return 1 / (2 * np.sqrt(3) * radius**2)


def hex_centres(spacing, n):
    i, j = np.meshgrid(np.arange(-n, n + 1), np.arange(-n, n + 1))
    x = spacing * (i + 0.5 * j)
    y = spacing * np.sqrt(3) / 2 * j
    return np.column_stack([x.ravel(), y.ravel()])


def jammed_packing(box, contact, generator):
    """Random sequential adsorption on a periodic square until no site is left.
    The cells always contain the whole region still open to a new centre."""
    n = int(np.ceil(box / (contact / 2)))
    side = box / n
    gx, gy = np.meshgrid(np.arange(n) * side, np.arange(n) * side)
    corners = np.column_stack([gx.ravel(), gy.ravel()])
    centres = np.empty((0, 2))
    while len(corners):
        m = 4 * len(corners)
        pick = generator.integers(len(corners), size=m)
        trial = (corners[pick] + side * generator.random((m, 2))) % box
        if len(centres):
            dist = cKDTree(centres, boxsize=box).query(trial)[0]
            trial = trial[dist >= contact]
        new = np.empty((len(trial), 2))
        count = 0
        for p in trial:
            delta = new[:count] - p
            delta -= box * np.round(delta / box)
            if count == 0 or np.min(np.sum(delta**2, axis=1)) >= contact**2:
                new[count] = p
                count += 1
        centres = np.vstack([centres, new[:count]])
        side /= 2
        shifts = side * np.array([[0, 0], [1, 0], [0, 1], [1, 1]])
        corners = (corners[:, None, :] + shifts).reshape(-1, 2)
        dist = cKDTree(centres, boxsize=box).query((corners + side / 2) % box)[0]
        corners = corners[dist + side / np.sqrt(2) >= contact]
    return centres


def periodic_triangles(centres, box):
    """Areas, circumradii and largest angles (degrees) in one period."""
    images = np.vstack([centres + box * np.array([i, j])
                        for i in (-1, 0, 1) for j in (-1, 0, 1)])
    tri = images[Delaunay(images).simplices]
    mid = tri.mean(axis=1)
    tri = tri[np.all((mid >= 0) & (mid < box), axis=1)]
    u, v = tri[:, 1] - tri[:, 0], tri[:, 2] - tri[:, 0]
    area = 0.5 * np.abs(u[:, 0] * v[:, 1] - u[:, 1] * v[:, 0])
    sides = np.sort(np.linalg.norm(tri - np.roll(tri, 1, axis=1), axis=2), axis=1)
    a, b, c = sides.T
    angle = np.degrees(np.arccos((a**2 + b**2 - c**2) / (2 * a * b)))
    return area, a * b * c / (4 * area), angle


# Hexagonal packing: contacts, density by counting, covered fraction by sampling
sigma = hex_density(r)
lattice = hex_centres(d, 170)
distance = np.linalg.norm(lattice, axis=1)
nonzero = distance[distance > 1e-9]
contacts = int(np.sum(np.abs(nonzero - d) < 1e-9))
assert nonzero.min() > d - 1e-9 and contacts == 6
count_radius = 60.0
counted = np.sum(distance <= count_radius) / (np.pi * count_radius**2)
assert abs(counted / sigma - 1) < 0.005  # edge of the counting circle
fraction = np.pi * r**2 * sigma
probes = rng.uniform(-20, 20, (200000, 2))
sampled = np.mean(cKDTree(lattice).query(probes)[0] <= r)
assert abs(sampled - fraction) < 0.004  # about six sampling deviations
x, y = np.meshgrid(np.arange(-100, 101) * d, np.arange(-100, 101) * d)
square_counted = np.sum(np.hypot(x, y) <= 55) / (np.pi * 55**2)
square = 1 / d**2
assert abs(square_counted / square - 1) < 0.005

# The ceiling, tested on irregular packings with no room for another disc
box = 24.0
min_area, max_angle, max_circum, densities = np.inf, 0.0, 0.0, []
for _ in range(5):
    centres = jammed_packing(box, d, rng)
    gap = cKDTree(centres, boxsize=box).query(centres, k=2)[0][:, 1].min()
    assert gap >= d - 1e-9
    area, circum, angle = periodic_triangles(centres, box)
    assert len(area) == 2 * len(centres)
    assert abs(area.sum() / box**2 - 1) < 0.01  # triangles cross the box edge
    min_area = min(min_area, area.min())
    max_angle = max(max_angle, angle.max())
    max_circum = max(max_circum, circum.max())
    densities.append(len(centres) / box**2)
area_bound = np.sqrt(3) * r**2
assert min_area >= area_bound - 1e-9
assert max_angle < 120 and max_circum < d
random_sigma = np.mean(densities)
random_error = np.std(densities, ddof=1) / np.sqrt(len(densities))
random_fraction = np.pi * r**2 * random_sigma
assert abs(random_fraction - 0.547) < 0.01  # known large-surface jamming limit
assert random_sigma < sigma

# Without filling the gaps, the area bound can fail
wide = np.radians(150)
p, q = np.array([d, 0.0]), d * np.array([np.cos(wide), np.sin(wide)])
wide_area = 0.5 * abs(p[0] * q[1] - p[1] * q[0])
assert np.linalg.norm(p - q) > d and wide_area < area_bound

# Small patch: centres on the edge are counted
patch = 3.0
inside = np.all((lattice > -1e-9) & (lattice < patch + 1e-9), axis=1)
patch_count = int(inside.sum())
patch_bound = (patch + d)**2 * sigma
assert sigma * patch**2 < patch_count <= patch_bound
large_patch = 100.0
large_excess = (1 + d / large_patch)**2 - 1

# Example: rough material inputs
avogadro = const.N_A
mass_ticl4 = 47.867 + 4 * 35.45
mass_tio2 = 47.867 + 2 * 15.999
liquid_density, film_density = 1.73, 3.8  # g/cm3
volume = mass_ticl4 / (liquid_density * avogadro) * 1e21
filling = 0.64  # dense random packing of spheres
radius_estimate = (3 * filling * volume / (4 * np.pi))**(1 / 3)
assert abs(radius_estimate / r - 1) < 0.1
ti_density = film_density * avogadro / mass_tio2 / 1e21
cell_a, cell_c = 0.38, 0.95  # rough anatase cell with four Ti atoms
cell_density = 4 / (cell_a**2 * cell_c)
assert abs(ti_density / cell_density - 1) < 0.05
growth = sigma / ti_density

# Effects outside the disc model
hydroxyl, used = 4.0, 2
site_sigma = hydroxyl / used
chlorine_radius = 0.175
chlorine_sigma = hex_density(chlorine_radius)
temperature, binding, attempt = 473.0, 0.5, 1e13
thermal = const.k * temperature / const.e
residence = np.exp(binding / thermal) / attempt
purge = 1.0
assert residence < 1e-3 * purge

print(f"disc radius: {r:.2f} nm")
print(f"centre distance: {d:.2f} nm")
print(f"contacts per disc: {contacts}")
print(f"area per disc, hexagonal: {1 / sigma:.4f} nm2")
print(f"hexagonal density: {sigma:.4f} per nm2")
print(f"hexagonal density: {sigma * 1e14:.3e} per cm2")
print(f"density counted in circle: {counted:.4f} per nm2")
print(f"counting circle radius: {count_radius:.0f} nm")
print(f"covered fraction, formula: {fraction:.4f}")
print(f"covered fraction, sampled: {sampled:.4f}")
print(f"square packing density: {square:.4f} per nm2")
print(f"triangle area bound: {area_bound:.4f} nm2")
print(f"smallest triangle, jammed packings: {min_area:.4f} nm2")
print(f"largest angle, jammed packings: {max_angle:.1f} degrees")
print(f"largest circumradius, jammed: {max_circum:.4f} nm")
print(f"unfilled 150 degree triangle area: {wide_area:.4f} nm2")
print(f"small patch side: {patch:.1f} nm")
print(f"centres in small patch: {patch_count}")
print(f"small patch count per area: {patch_count / patch**2:.3f} per nm2")
print(f"upper bound on small patch count: {patch_bound:.2f}")
print(f"edge allowance, {large_patch:.0f} nm patch: {100 * large_excess:.2f} %")
print(f"TiCl4 molar mass: {mass_ticl4:.2f} g/mol")
print(f"TiCl4 liquid density (rough): {liquid_density:.2f} g/cm3")
print(f"liquid volume per molecule: {volume:.4f} nm3")
print(f"assumed sphere filling of liquid: {filling:.2f}")
print(f"radius estimated from liquid: {radius_estimate:.3f} nm")
print(f"TiO2 molar mass: {mass_tio2:.2f} g/mol")
print(f"TiO2 film density (rough): {film_density:.1f} g/cm3")
print(f"Ti atoms in film: {ti_density:.2f} per nm3")
print(f"Ti atoms from rough anatase cell: {cell_density:.2f} per nm3")
print(f"growth per cycle, hexagonal: {growth:.4f} nm")
print(f"density for r = 0.28 nm: {hex_density(0.28):.3f} per nm2")
print(f"density for r = 0.32 nm: {hex_density(0.32):.3f} per nm2")
print(f"random jammed density: {random_sigma:.3f} per nm2")
print(f"its standard error: {random_error:.3f} per nm2")
print(f"random jammed covered fraction: {random_fraction:.3f}")
print(f"random over hexagonal density: {random_sigma / sigma:.3f}")
print(f"growth per cycle, random jammed: {random_sigma / ti_density:.4f} nm")
print(f"hydroxyl density (rough): {hydroxyl:.1f} per nm2")
print(f"hydroxyls used per molecule: {used}")
print(f"hydroxyl-limited density: {site_sigma:.2f} per nm2")
print(f"growth per cycle, hydroxyl limit: {site_sigma / ti_density:.4f} nm")
print(f"chlorine radius (rough): {chlorine_radius:.3f} nm")
print(f"flat chlorine layer: {chlorine_sigma:.2f} Cl per nm2")
print(f"ceiling with 3 Cl kept: {chlorine_sigma / 3:.2f} Ti per nm2")
print(f"ceiling with 2 Cl kept: {chlorine_sigma / 2:.2f} Ti per nm2")
print(f"surface temperature (rough): {temperature:.0f} K")
print(f"thermal energy: {thermal:.4f} eV")
print(f"weak binding energy (rough): {binding:.2f} eV")
print(f"attempt frequency (rough): {attempt:.0e} per s")
print(f"residence time, weakly held: {residence:.1e} s")
print(f"purge time (rough): {purge:.1f} s")
print("tests ok")
```

Output:

```
disc radius: 0.30 nm
centre distance: 0.60 nm
contacts per disc: 6
area per disc, hexagonal: 0.3118 nm2
hexagonal density: 3.2075 per nm2
hexagonal density: 3.208e+14 per cm2
density counted in circle: 3.2092 per nm2
counting circle radius: 60 nm
covered fraction, formula: 0.9069
covered fraction, sampled: 0.9074
square packing density: 2.7778 per nm2
triangle area bound: 0.1559 nm2
smallest triangle, jammed packings: 0.1568 nm2
largest angle, jammed packings: 117.8 degrees
largest circumradius, jammed: 0.6000 nm
unfilled 150 degree triangle area: 0.0900 nm2
small patch side: 3.0 nm
centres in small patch: 33
small patch count per area: 3.667 per nm2
upper bound on small patch count: 41.57
edge allowance, 100 nm patch: 1.20 %
TiCl4 molar mass: 189.67 g/mol
TiCl4 liquid density (rough): 1.73 g/cm3
liquid volume per molecule: 0.1821 nm3
assumed sphere filling of liquid: 0.64
radius estimated from liquid: 0.303 nm
TiO2 molar mass: 79.86 g/mol
TiO2 film density (rough): 3.8 g/cm3
Ti atoms in film: 28.65 per nm3
Ti atoms from rough anatase cell: 29.16 per nm3
growth per cycle, hexagonal: 0.1119 nm
density for r = 0.28 nm: 3.682 per nm2
density for r = 0.32 nm: 2.819 per nm2
random jammed density: 1.924 per nm2
its standard error: 0.007 per nm2
random jammed covered fraction: 0.544
random over hexagonal density: 0.600
growth per cycle, random jammed: 0.0672 nm
hydroxyl density (rough): 4.0 per nm2
hydroxyls used per molecule: 2
hydroxyl-limited density: 2.00 per nm2
growth per cycle, hydroxyl limit: 0.0698 nm
chlorine radius (rough): 0.175 nm
flat chlorine layer: 9.43 Cl per nm2
ceiling with 3 Cl kept: 3.14 Ti per nm2
ceiling with 2 Cl kept: 4.71 Ti per nm2
surface temperature (rough): 473 K
thermal energy: 0.0408 eV
weak binding energy (rough): 0.50 eV
attempt frequency (rough): 1e+13 per s
residence time, weakly held: 2.1e-08 s
purge time (rough): 1.0 s
tests ok
```
